Dangling-bond filling and the shape of a threefold silicon atom

**1. Result**

A silicon atom with three neighbours has three back-bond hybrids and one dangling hybrid. Let f be the s fraction of the dangling hybrid and n = 0, 1 or 2 its number of electrons. If each back-bond hybrid holds one electron on silicon, the number of s electrons on the atom is

N_s = 1 + (n − 1)f.

With s and p levels ε_s and ε_p, and Δ = ε_p − ε_s > 0, the part of the energy that depends on the s–p division is

E_prom = constant − (n − 1)Δf.

An empty dangling hybrid (n = 0) favours f = 0, the planar atom. A doubly filled one (n = 2) favours large f, the pyramidal atom. For n = 1 this energy has no preference.

These are statements about one part of the energy. The actual shape also depends on bonding and repulsion, and section 5 gives the conditions under which the preference decides it.

**2. Hybrids and shape**

Assume threefold symmetry about the z axis, with the dangling hybrid pointing along +z and the back-bond hybrids pointing along the bonds. The four hybrids are orthonormal combinations of one s and three p orbitals:

d = √f s + √(1−f) p_z

b_i = √a s + √(1−a) p_i, i = 1, 2, 3.

Here p_i is the p orbital along the unit vector u_i of bond i, and a is the s fraction of each back-bond hybrid. Since the four hybrids span the same space as the four atomic orbitals, the squared s coefficients add up to one:

3a + f = 1, so a = (1 − f)/3 and 1 − a = (2 + f)/3.

Let θ be the angle between two bonds. The overlap of two p orbitals on the same atom is the cosine of the angle between their axes, so orthogonality of b_i and b_j requires

a + (1 − a)cosθ = 0.

Inserting a gives

cosθ = −a/(1 − a) = −(1 − f)/(2 + f).

Let β be the tilt of each bond below the plane normal to the axis. Then u_i has z component −sinβ, and orthogonality of d and b_i reads

√(fa) − √((1−f)(1−a)) sinβ = 0.

Solving for sinβ and squaring, with a/(1 − f) = 1/3 and 1 − a = (2 + f)/3,

sin²β = fa/[(1 − f)(1 − a)] = f/(2 + f).

Hence cos²β = 1 − sin²β = 2/(2 + f), and division gives

tan²β = f/2, or f = 2tan²β.

The division by 1 − f excludes f = 1, which follows by continuity. Three cases fix the scale:

- f = 0: β = 0 and θ = 120°. The back bonds are sp² and the dangling orbital is pure p.
- f = 1/4: sinβ = 1/3 and cosθ = −1/3, the tetrahedral shape, with β = 19.47°.
- f = 1: cosθ = 0. The back bonds are pure p at 90°, the dangling orbital is pure s, and β = 35.3°.

Thus f measures the pyramidal distortion, provided that the hybrids follow the bonds.

**3. Counting the s electrons**

In general the s population is built from the atom's density matrix P in the hybrid basis. If c_h is the s coefficient of hybrid h,

N_s = Σ_h Σ_h' c_h c_h' P_hh'.

The diagonal elements are the hybrid populations. The off-diagonal elements measure coherence between hybrids on the same atom. The simple count assumes that these vanish, which is a condition in addition to single occupation. Then

N_s = 3a·1 + f·n = (1 − f) + nf = 1 + (n − 1)f.

The back bonds contribute 1 − f because they share whatever s character the dangling hybrid leaves over. The dangling hybrid contributes nf. At n = 1 all four hybrids are equally filled, and redistributing s character among them changes nothing.

The count was tested on a seven-orbital model: the four silicon orbitals at one common level, and three partner orbitals at that same level, each coupled to its own back-bond hybrid with strength 3 in arbitrary energy units. Two electrons fill each of the three bonding levels, and n electrons fill the next. The derivative of the total energy with respect to the s level is the s population. Taken numerically at five tilts between 0° and 35°, for all three fillings, it agreed with the formula to within 1.4 × 10⁻⁸ electrons. This test has Δ = 0, so it confirms the count only as the limit of Δ small against the coupling. At finite Δ the same model develops off-diagonal elements and departs from the count. With the s level at −3Δ/4, the p levels at +Δ/4, Δ = 2.18 and coupling 3, N_s at f = 1/4 is 1.15, 1.38 and 1.61 instead of 0.75, 1.00 and 1.25. The slopes dE/df of the total energy at the plane are then 0.65Δ, −0.50Δ and −1.66Δ instead of the +Δ, 0 and −Δ of section 4. The order in n survives, but the neutrality at n = 1 does not.

**4. Promotion energy**

The atom holds 3 + n valence electrons, so N_p = 3 + n − N_s. Therefore

E_prom = N_s ε_s + (3 + n − N_s)ε_p
= (3 + n)ε_p − ΔN_s
= (3 + n)ε_p − Δ − (n − 1)Δf.

The first two terms do not depend on shape. Differentiation at fixed n gives

dE_prom/df = −(n − 1)Δ,

which is +Δ, 0 and −Δ for n = 0, 1 and 2.

The two signs have a direct meaning. The s orbital is the lower level, so it pays to place it where the electrons are. An empty dangling hybrid wastes any s character it contains, and the atom does better to give it all to the back bonds. A doubly filled dangling hybrid uses s character twice as well as a singly filled back-bond hybrid, and the atom does better to concentrate it there.

If the bonds are polar and each silicon back-bond hybrid holds q electrons, the same count gives

N_s = 3aq + nf = q(1 − f) + nf = q + (n − q)f.

At fixed q the promotion slope becomes −(n − q)Δ, and the neutral point moves from n = 1 to n = q. If the neighbours draw electrons away from silicon (q < 1), even a singly occupied dangling hybrid has a promotion energy that favours pyramidalisation.

**5. From preference to actual shape**

Let B(f) contain the rest of the energy at fixed bond length: bond strength, repulsion between bonds, and so on. Suppose first that B is the same function for every filling. Apart from constants,

E_n(f) = B(f) − (n − 1)Δf.

Let f_n minimise E_n, and take n' > n. By definition of the minima,

E_n(f_n) ≤ E_n(f_n')

E_n'(f_n') ≤ E_n'(f_n).

Adding these inequalities cancels B(f_n) + B(f_n') from both sides, leaving

−(n−1)Δf_n − (n'−1)Δf_n' ≤ −(n−1)Δf_n' − (n'−1)Δf_n.

Moving everything to the right and collecting terms,

0 ≤ (n' − n)Δ(f_n' − f_n).

Since n' − n and Δ are positive, f_n' ≥ f_n. More filling cannot make the preferred shape flatter, whatever the form of B.

The same argument works when B depends on n, under a weaker condition. Write G(f) = E_n'(f) − E_n(f). Adding the two minimality inequalities and regrouping gives

G(f_n') ≤ G(f_n).

If G decreases steadily with f, this again requires f_n' ≥ f_n. What matters is that adding an electron becomes more favourable as the atom becomes more pyramidal.

Ordering the shapes does not prove that the empty case is planar. For small β (in radians), f = 2tan²β ≈ 2β², so

E_n(β) ≈ E_n(0) + 2β² (dE_n/df at f = 0).

The curvature in β at the plane is therefore 4[B'(0) − (n − 1)Δ]. The plane is a local minimum if

B'(0) > (n − 1)Δ.

For n = 0 this reads B'(0) + Δ > 0: the promotion energy must outweigh any tendency of B towards a pyramid. For n = 1 the sign of B'(0) alone decides. For n = 2 the plane is unstable unless B'(0) exceeds Δ.

**6. Example: SiH₄ with one hydrogen removed**

Removing one hydrogen from SiH₄ leaves a threefold silicon atom. Charges +1, 0 and −1 correspond to n = 0, 1 and 2. The energies below are from second-order Møller–Plesset theory (MP2) with frozen core in the 6-31++G** basis. The Si–H length is held at 0.1473 nm, the value computed for SiH₄ at the same level. Each energy is relative to the planar shape of the same charge state, in eV, and f stands for 2tan²β.

β (deg)   f       n=0      n=1      n=2
 0.00    0.000    0.000    0.000    0.000
10.00    0.062    0.250   −0.171   −0.270
19.47    0.250    0.958   −0.270   −0.775
25.00    0.435    1.598   −0.138   −0.994
30.00    0.667    2.333    0.141   −1.065
35.00    0.981    3.232    0.587   −0.981

The minima are:

- n = 0: β = 0°, bond angle 120°.
- n = 1: β = 17.7°, bond angle 111.2°, 0.278 eV below the plane.
- n = 2: β = 29.9°, bond angle 97.3°, 1.065 eV below the plane.

The height of silicon above the plane of its neighbours is h = r sinβ, with r the bond length. For n = 1 and n = 2 it is 0.0447 nm and 0.0735 nm.

These numbers come from a single basis, and their convergence with basis size is not established here. The correlation method shifts them: CCSD(T) in 6-31++G** at the same geometries gives depths of 0.251 eV (n = 1) and 1.055 eV (n = 2), and 0.913 eV for n = 0 at 19.47°.

The order is the predicted one. The condition behind it was also tested: both E_1 − E_0 and E_2 − E_1 decrease at every step of the eight-point scan. Between the plane and β = 35° they change by

0.587 − 3.232 = −2.645 eV

−0.981 − 0.587 = −1.568 eV.

Each added electron therefore favours the pyramid, but the two electrons do not do so equally.

**7. How well the linear law holds**

If B did not depend on filling, half the difference between the empty and filled cases would isolate the promotion term:

(E_0 − E_2)/2 = constant + Δf.

A straight-line fit over the scan gives an effective Δ of 2.18 eV (0.160 Ry). The largest misfit is 0.190 eV, about 9% of the total change, (3.232 + 0.981)/2 = 2.11 eV. Hartree–Fock energies give 2.33 eV, so correlation at the MP2 level lowers this slope by 0.15 eV, about 6% of the Hartree–Fock value.

The fitted slope is an average over a curve that bends. Between 0° and 5°, the slopes dE/df are 4.07, −3.56 and −4.74 eV for n = 0, 1 and 2. Half the difference between the outer two is

[4.07 − (−4.74)]/2 = 4.4 eV,

twice the fitted value. These slopes are chords, not derivatives exactly at the plane. The fitted slope must not be used at the plane: with B'(0) = −3.56 eV taken from n = 1, it would give −3.56 + 2.18 = −1.38 eV for n = 0 and wrongly predict a pyramidal cation.

The model also requires equal spacing between successive slopes. The computed spacings are 4.07 + 3.56 = 7.63 eV and 4.74 − 3.56 = 1.18 eV. Thus B does depend on filling. The combination E_0 + E_2 − 2E_1, which should be constant, varies by 1.08 eV over the scan. Half of this enters E_0 and E_2, to be compared with the 2.11 eV change of the promotion-like term. The model gives the direction of the effect. With Δ fitted to the scan it also reproduces the rough size of (E_0 − E_2)/2, but neither the energy curves nor the shapes: with B = E_1 and Δ = 2.18 eV the cation tilts by about 9° and the anion runs to the end of the scan.

The neutral case shows what the promotion argument leaves open. Its promotion slope is zero in the ideal count, yet the atom is pyramidal. Polarity contributes in the right direction: in SiH₄ the silicon hybrids hold q = 0.844 electrons each. If this value is carried over, the effective Δ gives a slope of −(1 − 0.844) × 2.18 = −0.34 eV, and even the near-plane 4.4 eV gives −0.69 eV. The atomic value of section 8, 13.07 eV, which overstates the cost, gives −2.04 eV. In planar SiH₃ itself q = 0.898, which makes each figure about a third smaller. The computed slope is −3.56 eV. Within this estimate, most of the tendency belongs to B, where B also contains the s–p mixing beyond the ideal count; section 3 showed that this mixing alone can give n = 1 a slope of this sign.

**8. An atomic value of Δ**

A Hartree–Fock calculation for the spherically averaged silicon atom gives ε_s = −15.82 eV and ε_p = −2.75 eV, hence

Δ = −2.75 − (−15.82) = 13.07 eV.

The effective value is 0.17 of this. Part of the discrepancy lies in the atomic value of Δ itself. The averaged atom places 2/3 electron in each 3p orbital, 1/3 per spin. Let F be the average Coulomb repulsion between two 3p electrons. A 3p level then feels a repulsion 2F from the two 3p electrons, less F/3 from exchange with its own orbital, or 5F/3 in all. In a real atom with two 3p electrons, each repels one other, which costs F at this order. The averaged ε_p is therefore too high by about 2F/3, neglecting the smaller non-spherical terms, and the gap is too large as a promotion cost.

Taking B = E_1 from the neutral scan and Δ = 13.07 eV, the model predicts a planar cation, as computed. For the anion it runs to β = 35.0°, the end of the scan, instead of settling at 29.9°. The anion also runs to 35° with Δ = 4.4 or the fitted 2.18 eV; only about 1.3 eV places it at 29.9°, and that value would make the cation pyramidal. The failure therefore lies in taking one B and one Δ for all fillings, not only in the atomic value.

**9. Do the populations follow the count?**

Populations in intrinsic atomic orbitals, taken from the Hartree–Fock states, show where the ideal count fails. At f = 0.25 it gives 0.75, 1.00 and 1.25 s electrons for n = 0, 1 and 2. The computed 3s populations are 1.138, 1.142 and 1.228. The gain from n = 0 to n = 2 is 0.090 electrons instead of 0.500.

In the plane, the corresponding gain is −0.109. There the dangling orbital is a p orbital that symmetry forbids from containing silicon s character, so the loss must come from the response of the other electrons: the population q of each sp² back-bond hybrid falls from 0.962 (n = 0) to 0.898 (n = 1) and 0.867 (n = 2), so q is not fixed as the filling changes. Going from the plane to f = 0.25 raises the gain by

0.090 − (−0.109) = 0.199 electrons,

about 40% of the ideal increase. The sign of this increase agrees with the count, but its size falls short of the ideal one. Both this fraction and q depend on how populations are defined, and the values here hold for intrinsic atomic orbitals only. The hybrids also do not follow the bonds, as section 2 assumed. Take the dangling orbital as the occupied valence combination with no amplitude on hydrogen. Its s fraction is 0.38 for n = 2 at 29.9°, where 2tan²β = 0.66, and 0.31 for n = 1 at 17.7°, where 2tan²β = 0.20. For n = 0 at 19.47° the p parts of the bond orbitals on silicon tilt by only 5°. In sections 6 to 8, f is therefore a label of the geometry, not the computed s fraction. The calculation does not separate the causes of the reduction.

SiH₄ shows one way in which the ideal count fails. Its silicon 3s and 3p populations are 1.022 and 2.355. Four equivalent hybrids, each with s fraction 1/4 and population q, have six pairs with a common off-diagonal element p. The general count of section 3 gives

N_s = (1/4)(4q + 12p) = q + 3p.

Here q = (1.022 + 2.355)/4 = 0.844, so p = (1.022 − 0.844)/3 = 0.059. A small coherence between hybrids adds 0.178 s electrons. The ideal count sets this term to zero.

**10. Motion and bond length**

At 300 K the thermal energy is 0.0259 eV. The neutral atom lies 0.278 eV below the plane, about eleven times as much, and its harmonic zero-point energy in the umbrella motion is 0.051 eV. The molecule therefore stays pyramidal, with a mean tilt of about 17° in the lowest umbrella level, although a transition-state estimate has it inverting through the plane about 10⁹ times per second at 300 K.

The fixed bond length matters most for the anion. Letting its bonds relax at fixed tilt lengthens them to 0.1528 nm and gains 0.072 eV. The gain is 0.009 eV for the cation and below 0.001 eV for the neutral. These are small beside the energies that separate the three shapes, although the tilt was not optimised again afterwards.

**11. The Si/SiO₂ interface**

At a silicon/oxide interface, the typical dangling-bond centre is a silicon atom bonded to three other silicon atoms, with the fourth hybrid facing the oxide. It can be empty, singly or doubly occupied as the Fermi level moves through the gap. The count applies to it, but the numbers for SiH₃ do not carry over directly. Si–Si bonds are much less polar than Si–H bonds and are roughly 0.24 nm long, and the crystal holds the three neighbours.

The last difference can hold back the change of shape. In a perfectly rigid lattice the tilt would stay at 19.5° for every filling. With no restraint and the tilts of SiH₃, it would be 0°, 17.7° and 29.9°. The corresponding heights for a 0.24 nm bond are 0, 0.073 and 0.12 nm, against 0.080 nm for the tetrahedral site. These are two illustrative pictures, not bounds and not a prediction for a device. An unrestrained silicon atom with three silicon neighbours need not take the tilts of SiH₃, and neither those tilts nor the lattice stiffness have been calculated here.

The energies show why this matters for charge trapping. At fixed bond length, moving from the tetrahedral shape to its own minimum gains SiH₃ 0.958 eV for n = 0, 0.278 − 0.270 = 0.008 eV for n = 1, and 1.065 − 0.775 = 0.290 eV for n = 2. Turning two neutral centres into one empty and one doubly filled centre costs E_0 + E_2 − 2E_1. Relaxation changes this cost by

−0.958 − 0.290 + 2 × 0.008 = −1.23 eV.

In this molecule, then, relaxation lowers the cost of the charged pair from 8.30 to 7.06 eV, about 15%, and the cost stays strongly positive. At an interface, lattice restraint is expected to reduce the effect, by an amount not calculated here, while screening by the silicon and the oxide would change the electronic part of the cost separately. The calculation also leaves out oxide fields, local strain and the error of the finite basis. The complete scan data are in the numerical output below.

Values computed for the example and the checks

```
largest error of s count, tight binding: 1.4e-08
ideal s count at f = 0.25, n = 0,1,2: 0.75 1.00 1.25
SiH4 bond length, used for all scans: 0.1473 nm
Si atom HF levels 3s, 3p: -15.82, -2.75 eV
Si atom s-p gap: 13.07 eV
MP2 energy from plane (eV): tilt deg, f, n=0, n=1, n=2
   0.00  0.000    0.000    0.000    0.000
   5.00  0.015    0.062   -0.055   -0.073
  10.00  0.062    0.250   -0.171   -0.270
  15.00  0.144    0.565   -0.263   -0.537
  19.47  0.250    0.958   -0.270   -0.775
  25.00  0.435    1.598   -0.138   -0.994
  30.00  0.667    2.333    0.141   -1.065
  35.00  0.981    3.232    0.587   -0.981
slope dE/df near plane, n=0,1,2 (eV): 4.07 -3.56 -4.74
n=0: tilt 0.0 deg, f 0.000
  H-Si-H angle 120.0 deg, height 0.0000 nm
  depth below plane -0.000 eV
  tilt from atomic gap and B=E_1: 0.0 deg
  relaxed bond 0.1456 nm, gain 0.009 eV
  umbrella zero-point energy 0.054 eV
n=1: tilt 17.7 deg, f 0.203
  H-Si-H angle 111.2 deg, height 0.0447 nm
  depth below plane 0.278 eV
  tilt from atomic gap and B=E_1: 17.7 deg
  relaxed bond 0.1474 nm, gain 0.000 eV
  umbrella zero-point energy 0.051 eV
n=2: tilt 29.9 deg, f 0.663
  H-Si-H angle 97.3 deg, height 0.0735 nm
  depth below plane 1.065 eV
  tilt from atomic gap and B=E_1: 35.0 deg
  relaxed bond 0.1528 nm, gain 0.072 eV
  umbrella zero-point energy 0.059 eV
effective gap, MP2: 2.18 eV = 0.160 Ry
effective gap, HF: 2.33 eV
effective / atomic gap: 0.17
largest misfit of linear law: 0.190 eV
spread of E_0+E_2-2E_1 over scan: 1.076 eV
SiH4 populations 3s, 3p: 1.022, 2.355 electrons
SiH4 electrons per Si hybrid, q: 0.844
3s population, plane, n=0,1,2: 1.133 1.062 1.024
3s population, f=0.25, n=0,1,2: 1.138 1.142 1.228
3s gain n=0 to 2: plane -0.109, f=0.25 0.090
ideal 3s gain at f=0.25: 0.500 electrons
thermal energy at 300 K: 0.0259 eV
```
